# Separating an interface dipole from trapped charge by flat-band voltages: verification in Python

```python
"""Flat-band voltage of a charge-trap stack against blocking-layer thickness t.

Result under test:  V_FB(t) = phi_ms + Delta - sigma * t / eps_b
  sigma  : charge sheet at the nitride-blocking interface (signed)
  Delta  : potential step of a dipole layer, blocking side minus nitride side
  phi_ms : (gate work function - silicon work function) / e
  eps_b  : permittivity of the blocking layer
so the slope gives sigma and the intercept minus phi_ms gives Delta.
Working units: nm, V, uC/cm2; permittivity in uC/cm2 per (V/nm).
The axis runs from silicon (x = 0) to the gate.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.stats import t as student

EPS0 = const.epsilon_0 * 1e9 * 100.0
E_UC = const.e * 1e6                      # elementary charge in uC
K_EV = const.k / const.e                  # Boltzmann constant in eV/K

# Rough typical material parameters
K_OX, K_N, K_B = 3.9, 7.5, 9.0
eps_ox, eps_n, eps_b = K_OX * EPS0, K_N * EPS0, K_B * EPS0
T_OX, T_N = 4.0, 6.0
X_INT = T_OX + T_N
PHI_M, CHI, GAP, N_V, N_A, TEMP = 4.60, 4.05, 1.12, 3.0e19, 1.0e17, 300.0

# Data made up for the exercise
t_block = np.array([6.0, 9.0, 12.0, 15.0, 18.0])
v_fb = np.array([0.284, 0.425, 0.583, 0.735, 0.876])
H = 0.1                                   # grid spacing, nm


def poisson_shift(t, sheets, bulk=0.0):
    """Gate potential that makes the displacement in silicon vanish.
    sheets: list of (position, charge); bulk: charge density in blocking layer."""
    n = int(round((X_INT + t) / H))
    mid = (np.arange(n) + 0.5) * H
    eps = np.where(mid < T_OX, eps_ox, np.where(mid < X_INT, eps_n, eps_b))
    c = eps / H
    q = np.zeros(n + 1)
    for x, charge in sheets:
        q[int(round(x / H))] += charge
    cell_charge = np.where(mid > X_INT, bulk * H, 0.0)
    q[:-1] += cell_charge / 2
    q[1:] += cell_charge / 2
    band = np.zeros((3, n - 1))
    band[0, 1:] = -c[1:-1]
    band[1] = c[:-1] + c[1:]
    band[2, :-1] = -c[1:-1]

    def silicon_displacement(v_gate, charge):
        rhs = charge[1:-1].copy()
        rhs[-1] += c[-1] * v_gate
        phi = solve_banded((1, 1), band, rhs)
        return -c[0] * phi[0] - charge[0]

    d_charge = silicon_displacement(0.0, q)
    d_unit = silicon_displacement(1.0, np.zeros(n + 1))
    return -d_charge / d_unit


def dipole_pair(delta):
    """Two opposite sheets astride the nitride-blocking interface."""
    m = delta / (H / eps_n + H / eps_b)
    return [(X_INT - H, -m), (X_INT + H, m)]


def line(voltages):
    slope, intercept = np.polyfit(t_block, voltages, 1)
    return slope, intercept


# --- general formula against the Poisson solver, all sources present
sig, dip, q_si, q_nit, depth, rho = -0.7, 0.3, 0.11, 0.23, 2.0, 0.013
for t in t_block:
    numeric = poisson_shift(t, [(X_INT, sig), (0.0, q_si), (X_INT - depth, q_nit)]
                            + dipole_pair(dip), rho)
    formula = (dip - sig * t / eps_b - q_si * (T_OX / eps_ox + T_N / eps_n + t / eps_b)
               - q_nit * (depth / eps_n + t / eps_b) - rho * t**2 / (2 * eps_b))
    assert abs(numeric - formula) < 1e-8

# --- recovery of sheet and dipole from solved voltages
b, a = line([poisson_shift(t, [(X_INT, sig)] + dipole_pair(dip)) for t in t_block])
assert abs(-eps_b * b - sig) < 1e-8 and abs(a - dip) < 1e-8

# --- a dipole next to the gate cannot be told from one at the nitride
m_gate = dip * eps_b / H
for t in t_block:
    end = X_INT + t
    at_gate = poisson_shift(t, [(end - 2 * H, -m_gate), (end - H, m_gate)])
    assert abs(at_gate - poisson_shift(t, dipole_pair(dip))) < 1e-8


# --- silicon work function and its degeneracy correction
def silicon_work_function(temp, gap):
    return CHI + gap - K_EV * temp * np.log(N_V * (temp / 300.0)**1.5 / N_A)


def hole_ratio(eta):
    f = lambda u: 2 * u * u / (1 + np.exp(u * u - eta))
    return 2 / np.sqrt(np.pi) * quad(f, 0, 8)[0]


phi_s = silicon_work_function(TEMP, GAP)
phi_ms = PHI_M - phi_s
eta_fd = brentq(lambda z: hole_ratio(z) - N_A / N_V, -10, 0)
degeneracy = abs(CHI + GAP + K_EV * TEMP * eta_fd - phi_s)
assert degeneracy < 1e-3

# --- fit of the exercise data
n_pts = len(t_block)
slope, intercept = line(v_fb)
resid = v_fb - (intercept + slope * t_block)
s_fit = np.sqrt(np.sum(resid**2) / (n_pts - 2))
t_mean = t_block.mean()
s_tt = np.sum((t_block - t_mean)**2)
factor_slope = 1 / np.sqrt(s_tt)
factor_int = np.sqrt(1 / n_pts + t_mean**2 / s_tt)
t95 = student.ppf(0.975, n_pts - 2)
sigma = -eps_b * slope
delta = intercept - phi_ms
sigma_95 = t95 * s_fit * factor_slope * eps_b
delta_95 = t95 * s_fit * factor_int

# --- standard errors and coverage by random trials
rng = np.random.default_rng(7)
trials = 40000
noisy = (intercept + slope * t_block)[:, None] + s_fit * rng.normal(size=(n_pts, trials))
b_mc, a_mc = np.polyfit(t_block, noisy, 1)
assert abs(b_mc.std() / (s_fit * factor_slope) - 1) < 0.03
assert abs(a_mc.std() / (s_fit * factor_int) - 1) < 0.03
s_mc = np.sqrt(np.sum((noisy - a_mc - np.outer(t_block, b_mc))**2, axis=0) / (n_pts - 2))
coverage = np.mean(np.abs(a_mc - intercept) < t95 * s_mc * factor_int)
assert abs(coverage - 0.95) < 0.01

# --- extracted values put back into the Poisson solver
back = np.array([phi_ms + poisson_shift(t, [(X_INT, sigma)] + dipole_pair(delta))
                 for t in t_block])
assert np.max(np.abs(back - v_fb)) < 0.010

# --- false dipoles: stacks without any dipole, analysed as if the model held
z_depth = 1.0
b, false_depth = line([poisson_shift(t, [(X_INT - z_depth, sigma)]) for t in t_block])
assert abs(false_depth + sigma * z_depth / eps_n) < 1e-8
assert abs(b - slope) < 1e-8

q_surface = 1e11 * E_UC
b_surf, false_surface = line([poisson_shift(t, [(0.0, q_surface)]) for t in t_block])
assert abs(false_surface + q_surface * (T_OX / eps_ox + T_N / eps_n)) < 1e-8
assert abs(b_surf + q_surface / eps_b) < 1e-8

n_bulk = 1e17
rho_bulk = n_bulk * E_UC * 1e-7
b_bulk, false_bulk = line([poisson_shift(t, [], rho_bulk) for t in t_block])
bulk_lever = t_mean**2 - s_tt / n_pts     # holds for symmetric spacing
assert abs(false_bulk - rho_bulk / (2 * eps_b) * bulk_lever) < 1e-8

offset = 0.5
_, false_offset = line([poisson_shift(t + offset, [(X_INT, sigma)]) for t in t_block])
assert abs(false_offset + sigma * offset / eps_b) < 1e-8

c_inv = 0.05 * sigma * t_mean             # sheet = sigma + c_inv / t
v_inv = np.array([poisson_shift(t, [(X_INT, sigma + c_inv / t)]) for t in t_block])
b, false_inverse = line(v_inv)
assert abs(false_inverse + c_inv / eps_b) < 1e-8
assert np.max(np.abs(v_inv - false_inverse - b * t_block)) < 1e-8

# --- bulk charge that the curvature of the data can exclude
design = np.vander(t_block, 3)
coef = np.linalg.lstsq(design, v_fb, rcond=None)[0]
s_quad = np.sqrt(np.sum((v_fb - design @ coef)**2) / (n_pts - 3))
curv_95 = (student.ppf(0.975, n_pts - 3) * s_quad
           * np.sqrt(np.linalg.inv(design.T @ design)[0, 0]))
to_density = 2 * eps_b / (E_UC * 1e-7)
bulk_best, bulk_95 = -coef[0] * to_density, curv_95 * to_density
hidden_95 = curv_95 * bulk_lever

# --- temperature of use, field and tunnelling loss
T_USE, GAP_SLOPE = 358.0, -2.7e-4
shift_temp = phi_s - silicon_work_function(T_USE, GAP + GAP_SLOPE * (T_USE - TEMP))
field = sigma / eps_b                     # V/nm
BARRIER, MASS, ATTEMPT = 3.0, 0.2, 1e13
kappa1 = np.sqrt(2 * MASS * const.m_e * const.e) / const.hbar * 1e-9
t_thin = t_block[0]
wkb = 2 * kappa1 * quad(lambda x: np.sqrt(BARRIER - abs(field) * x), 0, t_thin)[0]
low = BARRIER - abs(field) * t_thin
wkb_closed = 4 * kappa1 / (3 * abs(field)) * (BARRIER**1.5 - low**1.5)
assert abs(wkb - wkb_closed) < 1e-6
escape_time = np.exp(wkb) / ATTEMPT
assert escape_time > 1e3

single = -eps_b * (v_fb[2] - phi_ms) / t_block[2]
moment = const.epsilon_0 * delta / const.e * 1e-9

print(f"layers SiO2, Si3N4: {T_OX:.1f}, {T_N:.1f} nm")
print(f"relative permittivity SiO2, Si3N4, Al2O3: {K_OX}, {K_N}, {K_B}")
print(f"eps_b = {eps_b:.4f} uC/cm2 per V/nm; eps_n = {eps_n:.4f}")
print("Al2O3 thickness (nm):", *[f"{x:.0f}" for x in t_block])
print("given V_FB (V):", *[f"{x:.3f}" for x in v_fb])
print(f"gate work function {PHI_M:.2f} eV, affinity {CHI:.2f} eV, gap {GAP:.2f} eV")
print(f"N_v = {N_V:.1e}, N_A = {N_A:.1e} cm^-3, T = {TEMP:.0f} K")
print(f"kT = {K_EV*TEMP:.5f} eV; silicon work function = {phi_s:.4f} eV")
print(f"phi_ms = {phi_ms:.4f} V")
print(f"mean t = {t_mean:.1f} nm, S_tt = {s_tt:.1f} nm2, mean V = {v_fb.mean():.4f} V")
print(f"S_tV = {np.sum((t_block-t_mean)*(v_fb-v_fb.mean())):.4f} nm V")
print(f"slope = {slope:.5f} V/nm; intercept = {intercept:.4f} V")
print("residuals (mV):", *[f"{1e3*x:.1f}" for x in resid])
print(f"scatter s = {1e3*s_fit:.2f} mV; Student factor (3 dof) = {t95:.3f}")
print(f"standard error: slope {1e3*s_fit*factor_slope:.3f} mV/nm,"
      f" intercept {1e3*s_fit*factor_int:.2f} mV")
print(f"random trials: coverage of 95 % limits = {coverage:.3f}")
print(f"sigma = {sigma:.4f} +- {sigma_95:.4f} uC/cm2 (95 %)")
print(f"sigma/e = {sigma/E_UC:.3e} cm^-2")
print(f"Delta = {delta:.4f} +- {delta_95:.4f} V (95 %, scatter only)")
print(f"eps0*Delta/e = {moment:.4f} per nm (e nm per nm2)")
print(f"sigma if the 12 nm shift is all charge = {single:.4f} uC/cm2,"
      f" ratio {single/sigma:.3f}")
print(f"largest misfit of Poisson solution to data = {1e3*np.max(np.abs(back-v_fb)):.1f} mV")
print("False dipole (apparent minus true Delta), mV:")
print(f"  sheet {z_depth:.1f} nm deep in nitride: {1e3*false_depth:.1f}")
print(f"  +1e11 e/cm2 at silicon surface: {1e3*false_surface:.1f}")
print(f"    and apparent sigma changes by {-eps_b*b_surf:.4f} uC/cm2")
print(f"  +{n_bulk:.0e} e/cm3 in Al2O3: {1e3*false_bulk:.1f}")
print(f"    and apparent sigma changes by {-eps_b*b_bulk:.4f} uC/cm2")
print(f"  Al2O3 thicker than nominal by {offset:.1f} nm: {1e3*false_offset:.1f}")
print(f"  sheet with 1/t part, 5 % at 12 nm: {1e3*false_inverse:.1f}")
print(f"  phi_ms change from {TEMP:.0f} to {T_USE:.0f} K: {1e3*shift_temp:.1f}")
print(f"  degeneracy of silicon: {1e3*degeneracy:.3f}")
print("  gate work function wrong by 0.1 eV: 100 by definition of phi_ms")
print(f"10 % error of eps_b changes sigma by {0.1*abs(sigma):.4f} uC/cm2, Delta by 0")
print(f"bulk charge from curvature = {bulk_best:.2e} +- {bulk_95:.2e} e/cm3 (95 %)")
print(f"intercept error that this 95 % width can hide = {1e3*hidden_95:.0f} mV")
print(f"field in Al2O3 at flat band = {10*field:.3f} MV/cm")
print(f"tunnel barrier {BARRIER:.1f} eV, mass {MASS:.1f} m_e, attempts {ATTEMPT:.0e} /s (rough)")
print(f"WKB exponent through {t_thin:.0f} nm = {wkb:.1f}; escape time = {escape_time:.1e} s")
print("OK")
```

It prints:

```
layers SiO2, Si3N4: 4.0, 6.0 nm
relative permittivity SiO2, Si3N4, Al2O3: 3.9, 7.5, 9.0
eps_b = 7.9688 uC/cm2 per V/nm; eps_n = 6.6406
Al2O3 thickness (nm): 6 9 12 15 18
given V_FB (V): 0.284 0.425 0.583 0.735 0.876
gate work function 4.60 eV, affinity 4.05 eV, gap 1.12 eV
N_v = 3.0e+19, N_A = 1.0e+17 cm^-3, T = 300 K
kT = 0.02585 eV; silicon work function = 5.0225 eV
phi_ms = -0.4225 V
mean t = 12.0 nm, S_tt = 90.0 nm2, mean V = 0.5806 V
S_tV = 4.4820 nm V
slope = 0.04980 V/nm; intercept = -0.0170 V
residuals (mV): 2.2 -6.2 2.4 5.0 -3.4
scatter s = 5.34 mV; Student factor (3 dof) = 3.182
standard error: slope 0.563 mV/nm, intercept 7.17 mV
random trials: coverage of 95 % limits = 0.951
sigma = -0.3968 +- 0.0143 uC/cm2 (95 %)
sigma/e = -2.477e+12 cm^-2
Delta = 0.4055 +- 0.0228 V (95 %, scatter only)
eps0*Delta/e = 0.0224 per nm (e nm per nm2)
sigma if the 12 nm shift is all charge = -0.6677 uC/cm2, ratio 1.683
largest misfit of Poisson solution to data = 6.2 mV
False dipole (apparent minus true Delta), mV:
  sheet 1.0 nm deep in nitride: 59.8
  +1e11 e/cm2 at silicon surface: -33.0
    and apparent sigma changes by 0.0160 uC/cm2
  +1e+17 e/cm3 in Al2O3: 12.7
    and apparent sigma changes by 0.0192 uC/cm2
  Al2O3 thicker than nominal by 0.5 nm: 24.9
  sheet with 1/t part, 5 % at 12 nm: 29.9
  phi_ms change from 300 to 358 K: 52.3
  degeneracy of silicon: 0.030
  gate work function wrong by 0.1 eV: 100 by definition of phi_ms
10 % error of eps_b changes sigma by 0.0397 uC/cm2, Delta by 0
bulk charge from curvature = 4.74e+16 +- 8.19e+17 e/cm3 (95 %)
intercept error that this 95 % width can hide = 104 mV
field in Al2O3 at flat band = -0.498 MV/cm
tunnel barrier 3.0 eV, mass 0.2 m_e, attempts 1e+13 /s (rough)
WKB exponent through 6 nm = 46.4; escape time = 1.4e+07 s
OK
```
